# Ising Hyperfine Coupling of a Pure p-Type Heavy Hole, part 2

A hole in a zinc-blende quantum dot couples to the nuclear spins. How fast do random nuclei dephase it, and what limits the Ising form of the coupling?

Angular momenta are in units of \(\hbar\), and \(z\) is the direction singled out by confinement or strain, taken along [001] or [111]. Along lower-symmetry directions such as [110], confinement alone already mixes heavy and light holes, and the Ising form is only approximate. The hole has orbital angular momentum \(\mathbf L\), spin \(\mathbf S\) and total \(\mathbf J=\mathbf L+\mathbf S\), with component \(m_j\) along \(z\). A nucleus has spin \(\mathbf I\), quantum number \(I\) and moment \(\mu_I\). Its coupling is \(h=C\,\mathbf I\cdot\mathbf N\), with \(C=(\mu_0/4\pi)2\mu_B\mu_I/I\) and

\[
\mathbf N=\frac{\mathbf L}{r^3}+\frac{3\mathbf n(\mathbf n\cdot\mathbf S)-\mathbf S}{r^3}+\frac{8\pi}{3}\,\delta(\mathbf r)\,\mathbf S .
\]

Here \(\mathbf n=\mathbf r/r\) points from the nucleus, and \(u=n_z=\cos\theta\). The last term is the contact part, which vanishes for p functions. In the table at the end, "smearing" is the length over which the nuclear dipole was spread to check this term.

The band-edge functions \(X,Y,Z\) are taken as pure p functions. The heavy-hole pair \(|\pm\rangle=\mp(X\pm iY)/\sqrt2\), with spin up for \(|+\rangle\) and down for \(|-\rangle\), has \(m_j=\pm3/2\) and \(\sigma_z=\pm1\). Light holes have \(m_j=\pm1/2\). In the heavy-hole pair,

\[
\mathbf N\to\tfrac45\langle r^{-3}\rangle\,(0,0,\sigma_z),
\]

and in the whole \(j=3/2\) quartet \(\mathbf N\to\frac{8}{15}\langle r^{-3}\rangle\mathbf J\). A vector operator changes \(m_j\) by at most one, so it cannot connect \(\pm3/2\).

The hole has a slowly varying envelope \(F(\mathbf r)\), with \(\int|F|^2d^3r=1\). A primitive cell at \(\mathbf R_n\) has volume \(v_0\), and a share \(w\) of its hole probability belongs to a given atom. Then

\[
H=\sum_nA_n\,\frac{\sigma_z}{2}\,I_{z,n},\qquad A_n=A_hv_0|F(\mathbf R_n)|^2,\qquad A_h=\tfrac85\,w\,C\langle r^{-3}\rangle .
\]

The nuclei shift the splitting of the hole by

\[
\Delta=\sum_nA_nm_n,\qquad m_n=-I,\dots,I ,
\]

and a superposition of \(|+\rangle\) and \(|-\rangle\) acquires a phase \(\Delta t/\hbar\). Below, \(\mu_B\) is the Bohr magneton, \(a_0\) the Bohr radius and \(m_0\) the electron mass.

## 11. Polarized and random nuclei

Take two atoms per cell with equal constants. On each sublattice \(\sum_nv_0|F(\mathbf R_n)|^2\approx1\), so full polarization gives \(\Delta_{\max}=2A_hI\).

For unpolarized, independent nuclei the mean of \(\Delta\) is zero. Each \(m_n^2\) averages to \(I(I+1)/3\), since the three components of \(\mathbf I\) share \(I(I+1)\) equally. Replacing the sum on each sublattice by an integral divided by \(v_0\),

\[
s^2=\langle\Delta^2\rangle=\frac{I(I+1)}{3}\sum_nA_n^2
=\frac{2I(I+1)}{3}\,A_h^2\,v_0\!\int|F|^4d^3r .
\]

The coherence is the average phase factor,

\[
W(t)=\left\langle e^{i\Delta t/\hbar}\right\rangle=\prod_n\frac{1}{2I+1}\sum_{m=-I}^{I}\cos\frac{A_nmt}{\hbar}.
\]

With many nuclei each argument is small while the coherence decays. Then each factor is \(1-\tfrac12(A_nt/\hbar)^2I(I+1)/3\) to leading order, and the product is

\[
W(t)\approx e^{-s^2t^2/2\hbar^2},\qquad T_2^*=\frac{\sqrt2\,\hbar}{s},
\]

where \(T_2^*\) is the time at which \(W\) has fallen to \(1/e\). The decay is Gaussian because \(\Delta\) is constant in time and is a sum of many small independent terms.

## 12. A worked dot

The parameters are round values in the rough regime of a flat GaAs dot. Both nuclei of a cell have \(I=3/2\), a moment of 2 nuclear magnetons, \(\langle r^{-3}\rangle=5\,a_0^{-3}\) and \(w=1/2\). The lattice constant is \(a=0.56\) nm. The envelope is

\[
|F|^2=\frac{e^{-\rho^2/l^2}}{\pi l^2}\;\frac2b\cos^2\frac{\pi z}{b},\qquad l=8\ {\rm nm},\quad b=5\ {\rm nm},
\]

for \(|z|<b/2\), with \(\rho\) the in-plane radius.

The coupling constant \(C\langle r^{-3}\rangle\) is \(2.6306\ \mu\)eV, so

\[
A_h=\tfrac85\cdot\tfrac12\cdot2.6306\ \mu{\rm eV}=2.10\ \mu{\rm eV},\qquad
\Delta_{\max}=2\cdot2.1045\cdot1.5=6.31\ \mu{\rm eV}.
\]

The cell volume is \(v_0=a^3/4=0.0439\) nm³. In the integral of \(|F|^4\), the lateral part is \((\pi l^2/2)/(\pi l^2)^2=1/(2\pi l^2)\). The vertical part is \((4/b^2)(3b/8)=3/(2b)\), because \(\cos^4\) averages to \(3/8\). Thus

\[
\int|F|^4d^3r=\frac{1}{2\pi\cdot64}\cdot\frac{3}{10}\ {\rm nm}^{-3}=7.46\times10^{-4}\ {\rm nm}^{-3}.
\]

With \(I(I+1)/3=5/4\),

\[
s=2.1045\,\sqrt{2.5\cdot0.0439\cdot7.46\times10^{-4}}\ \mu{\rm eV}=0.0190\ \mu{\rm eV},
\]

\[
T_2^*=\sqrt2\,\hbar/s=49\ {\rm ns}.
\]

An effective number of nuclei, \(2/(v_0\int|F|^4)\), is about \(6.1\times10^4\). Calling it \(N_{\rm eff}\), the formulas of section 11 give \(\Delta_{\max}/s=I\sqrt{N_{\rm eff}}/\sqrt{I(I+1)/3}=1.34\cdot247\approx330\), so the random splitting is some 330 times smaller than the fully polarized one.

Two approximations were tested on the explicit zinc-blende lattice. The sum over nuclei gives \(s=0.01904\ \mu\)eV, equal to the integral formula to the digits printed. The full product of cosines at \(T_2^*\) gives \(W=0.3679\), which agrees with \(1/e\) to the same four digits.

At 4 K the largest \(A_n\) is \(5.3\times10^{-7}\) of the thermal energy. The hole therefore does not align the nuclei thermally, and the assumption of random nuclei holds unless they have been polarized by other means.

## 13. Light-hole admixture

An in-plane asymmetry of strain or shape couples states whose \(m_j\) differs by two. Let the light holes lie \(\delta\) above the heavy holes in hole energy, and let the coupling be \(V\). The matrix for \((|\tfrac32\rangle,|-\tfrac12\rangle)\) is

\[
\begin{pmatrix}-\delta/2&V\\V&\delta/2\end{pmatrix},\qquad
\beta=-\frac{V}{\delta/2+\sqrt{\delta^2/4+V^2}},
\]

where \(\beta\) is the amplitude of \(|-\tfrac12\rangle\) relative to \(|\tfrac32\rangle\) in the lower state. The new pair is

\[
|a\rangle=\frac{|\tfrac32\rangle+\beta|-\tfrac12\rangle}{\sqrt{1+\beta^2}},\qquad
|b\rangle=\frac{|-\tfrac32\rangle+\beta|\tfrac12\rangle}{\sqrt{1+\beta^2}} .
\]

The elements of \(J_x\) between \(\tfrac32\) and \(\tfrac12\), and between \(-\tfrac12\) and \(-\tfrac32\), are \(\sqrt3/2\). Between \(-\tfrac12\) and \(\tfrac12\) the element is 1. For \(J_y\) the corresponding elements in \(\langle a|J_y|b\rangle\) are \(-i\sqrt3/2\) twice and \(+i\). Hence

\[
\langle a|J_x|b\rangle=\frac{\sqrt3\beta+\beta^2}{1+\beta^2},\quad
\langle a|J_y|b\rangle=-i\,\frac{\sqrt3\beta-\beta^2}{1+\beta^2},\quad
\langle a|J_z|a\rangle=\frac{\tfrac32-\tfrac12\beta^2}{1+\beta^2}.
\]

Multiplied by \(8/15\), their magnitudes are the coupling factors along \(x,y,z\). The transverse coupling is linear in \(\beta\), while the longitudinal one changes in second order. A small admixture therefore spoils the Ising form before it changes \(A_h\) noticeably.

For \(\delta=20\) meV and \(V=2\) meV, \(\beta=-2/(10+\sqrt{104})=-0.099\). The factors are 0.085, 0.096 and 0.790. The transverse coupling is 11 to 12% of the longitudinal one. Both \(\delta\) and \(V\) are assumed values: a hard-wall well of 5 nm with GaAs band parameters would give \(\delta\) above 100 meV. Asymmetry is also not the only source of mixing. Lateral confinement of a round dot admixes \(|\mp\tfrac12\rangle\) to \(|\pm\tfrac32\rangle\), with an envelope mainly proportional to \((\partial_x\pm i\partial_y)^2F\). This gives a local transverse coupling that averages to zero over the dot but has an rms size of roughly 1 to 10% of the longitudinal one, depending on \(\delta\). The terms in \(k_zk_x\) and \(k_zk_y\) also admix \(|\pm\tfrac12\rangle\) to \(|\pm\tfrac32\rangle\), with an envelope odd in \(z\), and this gives a local \(\sigma_zI_x\) and \(\sigma_zI_y\) coupling. In a four-band model of a 5 nm hard-wall dot with a lateral size of about 7 nm, this second admixture has the larger weight (0.20% against 0.12%), and both local couplings have an rms size of about 2% of the longitudinal one. Thermal occupation of the light holes is a separate matter: at 4 K its ratio to the heavy-hole occupation is \(2\times10^{-26}\), which is negligible.

## 14. Admixture of d orbitals

The tetrahedral group permutes \(x,y,z\) and reverses an even number of signs, so \(xyz\) is unchanged. Hence \(yz,zx,xy\) transform like \(x,y,z\), and the band-edge functions may contain both. Take \(z\) along a cube axis, as for growth along [001], and replace the p functions in \(|+\rangle\) by their d partners:

\[
yz+i\,zx=iz(x-iy).
\]

This orbital has \(L_z=-1\), opposite to its p partner. Its angular density is proportional to \(u^2(1-u^2)\), so

\[
\langle n_z^2\rangle=\frac{1/5-1/7}{1/3-1/5}=\frac37,\qquad
N_z=-1+\tfrac12\left(\tfrac97-1\right)=-\tfrac67
\]

in units of the d value of \(\langle r^{-3}\rangle\). The coupling changes sign.

The flip element no longer vanishes. With \(\sin^2\theta=1-u^2\), the product of the conjugate orbital of \(|+\rangle\) and the orbital of \(|-\rangle\) is \((15/8\pi)\,u^2(1-u^2)e^{2i\varphi}\). The orbital term \(L_x\) leaves the spin alone and gives nothing, and the term \(-S_x\) vanishes in the integral of \(e^{2i\varphi}\) over \(\varphi\). The remaining term \(3n_x(\mathbf n\cdot\mathbf S)\) contributes \(\tfrac32n_x(n_x-in_y)=\tfrac32(1-u^2)\cos\varphi\,e^{-i\varphi}\). The integral over \(\varphi\) is \(\int e^{i\varphi}\cos\varphi\,d\varphi=\pi\), and

\[
\langle+|N_x|-\rangle=\frac{15}{8\pi}\cdot\frac32\cdot\pi\int_{-1}^{1}u^2(1-u^2)^2du
=\frac{45}{16}\cdot\frac{16}{105}=\frac37 .
\]

For \(N_y\), \(\cos\varphi\) becomes \(\sin\varphi\), and the element is \(3i/7\), of the same magnitude. The flip is allowed because the d partners have \(m_j=-\tfrac12\) and \(+\tfrac12\) about the nucleus, which differ by one. The crystal does not conserve angular momentum and can mix them with \(\pm\tfrac32\). Unlike the p result, these numbers depend on the direction of \(z\) in the crystal. For \(z\) along [111] the d partners give \(-\tfrac87\) in place of \(-\tfrac67\), and the flip element, of size 0.40, appears in \(N_z\) and not in \(N_x\) or \(N_y\).

Cross terms between p and d on one site vanish, since \(\mathbf N\) is even under inversion and the orbitals have opposite parity. For a d weight of 10% and equal \(\langle r^{-3}\rangle\), both assumed here,

\[
0.9\cdot0.8-0.1\cdot\tfrac67=0.634,\qquad 0.1\cdot\tfrac37=0.043
\]

are the longitudinal and transverse factors. The first is 21% below the pure p value. Equal \(\langle r^{-3}\rangle\) is a convenience. In free-atom Hartree–Fock the 3d value is about 4 times the 4p value for gallium and about 2.4 times for arsenic. If the admixed orbital is 3d-like, the same 10% weight gives roughly 0.37 to 0.38 (depending on the basis) and 0.17 for gallium, and 0.51 and 0.10 for arsenic.

## 15. Contact coupling restored by confinement

In the one-electron picture the contact term vanishes for the band-edge function. Exchange with the filled s shells (core polarization) is left out of this picture. In free Ga and As atoms it puts a negative spin density on the nucleus, and spin-unrestricted Hartree–Fock estimates of the resulting contact term range from about a tenth to about half of the p coupling, with a strong dependence on basis. Such a term acts through \(\mathbf S\), which cannot connect \(m_j=\pm\tfrac32\), so it changes the factor \(4/5\) but not the Ising form. At a finite in-plane wave vector \(k\), the heavy hole mixes with the s-like conduction band. The matrix element has magnitude \(\mathcal Pk/\sqrt2\), where \(\mathcal P^2=(\hbar^2/2m_0)E_P\) defines the Kane energy \(E_P\). Dividing by the gap \(E_g\) and squaring gives the s weight to leading order,

\[
w_s=\frac{E_P}{2E_g^2}\,\frac{\hbar^2k^2}{2m_0}.
\]

In the Gaussian envelope \(\langle k^2\rangle=1/l^2\). With \(E_P=25\) eV and \(E_g=1.5\) eV, a two-level diagonalization at this \(k\) gives \(w_s=0.0033\). The s-band contact constant, taken as \(45\ \mu\)eV per nucleus, is much larger than \(A_h\), so the small weight matters:

\[
\frac{w_s\cdot45\ \mu{\rm eV}}{A_h}=\frac{0.00327\cdot45}{2.1045}=0.07 .
\]

This is an average over the dot. The s parts of the two hole states have envelopes proportional to \((\partial_x\pm i\partial_y)F\), with opposite spins. For real \(F\) these have equal magnitude at each point, so the contact term \(\mathbf S\cdot\mathbf I\) yields, at each nucleus, a transverse coupling as large as its longitudinal one. The transverse part carries a phase that winds twice around the dot axis, so it averages to zero over a round dot and acts only through the random nuclei. Both vanish at the lateral centre, where the in-plane gradient of \(F\) is zero. The correction scales as \(1/l^2\) and is smaller in wide dots.

## 16. Density on neighbouring atoms

Seen from a distance, the hole density on another atom acts as a moment proportional to \(L_z+2S_z=2\). At the bond length \(R=\sqrt3a/4\), the field of such a point dipole is at most 0.5% of the on-site field, a value reached on the axis of the moment. The four neighbours lie along the bond directions \(\mathbf n_k\) of a tetrahedron, for which \(\sum_kn_{k,i}n_{k,j}=\tfrac43\delta_{ij}\), so that

\[
\sum_{k=1}^4(3n_{k,i}n_{k,j}-\delta_{ij})=0 .
\]

Four equal point moments therefore cancel. An uneven envelope or a strained bond leaves a remainder. It may contain \(\sigma_zI_x\), which can turn a nucleus. For point moments it has no \(\sigma_x\) or \(\sigma_y\), because \(\mathbf L+2\mathbf S\) is again a vector operator and cannot connect \(m_j=\pm\tfrac32\). At the bond length, however, a p orbital is not a point. Its spin density also has a rank-3 moment, of order \(\langle r^2\rangle/R^5\), which does connect \(m_j=\pm\tfrac32\) and does not cancel over the tetrahedron. For orbitals of atomic size the four neighbours leave both a longitudinal and a transverse coupling of up to a few tenths of a percent of the on-site value, even in a perfect lattice. This counts bare atomic orbitals on the neighbours. Their tails must also be orthogonal to the core shells of the central atom. With free-atom orbitals and equal amplitudes, orthogonality to the core p shells changes the longitudinal coupling by about 5% at As and by nearly 30% at Ga, which the model absorbs in the value of \(\langle r^{-3}\rangle\). Orthogonality to the 3d shell is one source of the d admixture of section 14. More distant atoms are not negligible beside the nearest four, because a sum of \(1/R^3\) fields depends on the shape of the dot. For the flat dot of section 12, with the bare moment used above on every atom, the sum over all other atoms changes the longitudinal coupling at the centre by about \(-0.9\%\). Away from the axis and the mid-plane it adds a \(\sigma_zI_x\) term, about 0.4% of the on-site value at \((\rho,z)=(5.6,\,1.1)\) nm and 1.8% at \((8.4,\,1.7)\) nm.

## 17. The model beside GaAs dots

The stable isotopes of gallium and arsenic all have spin 3/2, and their moments are roughly 1.4 to 2.6 nuclear magnetons, so the common value of 2 is typical. The values of \(\langle r^{-3}\rangle\) and \(w\) are round guesses, and \(A_h\) is proportional to both. Tight-binding parameters for GaAs put about three quarters of the band-top weight on arsenic, which alone would shorten \(T_2^*\) to about 43 to 44 ns, so the two sublattices do not have equal constants. Arsenic also has the smallest moment, 1.44 nuclear magnetons, and the real moments with the same weights give about 57 ns. Free-atom Hartree–Fock values of \(\langle r^{-3}\rangle\), about \(2.9\,a_0^{-3}\) for gallium and \(7.0\) to \(7.2\,a_0^{-3}\) for arsenic, bring this back to 43 to 45 ns, depending on the basis. The model gives a hole constant of about 5% of the assumed s-band constant; this ratio follows from the assumed inputs and is not a measured value. The Ising form rests on pure p heavy-hole character, which real dots do not have. Each of the admixtures assumed above, taken alone, raises the transverse coupling from zero to roughly a tenth of the longitudinal one. The light-hole and d terms together add along one in-plane axis and partly cancel along the other: the ratios are about 0.18 and 0.03 for an asymmetry along [100], and 0.17 and 0.05 along [110]. With a 3d-like \(\langle r^{-3}\rangle\) the larger ratio reaches about 0.3 for arsenic and 0.5 for gallium. With equal \(\langle r^{-3}\rangle\) for p and d, the 10% d weight alone would lengthen \(T_2^*\) from 49 to about 62 ns, with all else fixed, since \(T_2^*\propto1/A_h\). Charge noise and nuclear motion driven by electric field gradients are outside the model, so its \(T_2^*\) is not a prediction for a given device. The numerical output lists the values used here.

## Calculated quantities

```
ANGULAR FACTORS (units of <r^-3>)
heavy hole, orbital part: 1.0000
heavy hole, dipolar part: -0.2000
heavy hole, total longitudinal: 0.8000
heavy hole, largest transverse element: 4.9e-16
light hole, transverse element: 0.5333
pure d state, longitudinal: -0.8571
pure d state, transverse magnitude: 0.4286
SMEARED NUCLEUS (hydrogen 1s and 2p)
1s contact factor, smearing 1e-4 a0: 2.6656 a0^-3
1s contact factor, point limit: 2.6667 a0^-3
2p contact / <r^-3>, smearing 1e-2 a0: 6.83e-04
2p contact / <r^-3>, smearing 1e-3 a0: 1.14e-05
DOT INPUTS (round model values)
nuclear spin: 1.5
nuclear moment: 2.0 nuclear magnetons
<r^-3>: 5.0 a0^-3
site weight: 0.5
lattice constant: 0.56 nm
lateral length l in exp(-r^2/(2 l^2)): 8.0 nm
height (cosine envelope): 5.0 nm
heavy-light splitting before mixing: 20.0 meV
heavy-light mixing energy: 2.0 meV
band gap: 1.5 eV
Kane energy E_P: 25.0 eV
s-band contact constant per nucleus: 45.0 micro-eV
assumed d weight: 0.10
temperature: 4.0 K
DOT RESULTS
C <r^-3>: 2.6306 micro-eV
hole coupling constant A_h: 2.1045 micro-eV
cell volume v0: 0.04390 nm^3
integral of |F|^4: 7.460e-04 nm^-3
effective number of nuclei 2/(v0 int|F|^4): 61061
splitting, fully polarized nuclei: 6.313 micro-eV
rms random splitting, formula: 0.01904 micro-eV
rms random splitting, lattice sum: 0.01904 micro-eV
T2*: 48.9 ns
exact coherence at T2*: 0.3679
largest single-nucleus coupling / kT: 5.3e-07
NEGLECTED EFFECTS
light-hole amplitude beta: -0.0990
mixed hole, factor along x: 0.0854
mixed hole, factor along y: 0.0958
mixed hole, factor along z: 0.7896
thermal light/heavy occupation ratio: 2.0e-26
with d weight, longitudinal factor: 0.6343
with d weight, transverse factor: 0.0429
s-band weight from lateral confinement: 0.00327
s-band contact / A_h, dot average: 0.0700
one neighbour's largest field / on-site: 0.0052
```
